**Irreversible passivation with fewer hydrogen atoms than dangling bonds**

The program tests N(t) = D/[1 − (h₀/N₀) exp(−kDt)], where N is the areal density of active bonds, h that of available hydrogen atoms, k the rate constant and D = N₀ − h₀. It asserts that this formula agrees with direct integration of the two rate equations, and it also covers equal populations and excess hydrogen. Further assertions cover the exponential bounds on h, its late decay and the times at which half and 99% of the hydrogen are used. For a sealed 50 nm oxide at 673 K with 10¹² cm⁻² bonds and 6 × 10¹¹ cm⁻² hydrogen atoms, the output shows saturation at 4 × 10¹¹ cm⁻², with 99% of the hydrogen used after about 79 s. Integration of the H₂ mechanism shows an error that falls inversely with the speed of the second step. Stripping of passivated bonds and a spread of barriers change the pace but leave the plateau in place. Hydrogen leakage with a lifetime of 600 s raises the plateau by about 3%, while thermal bond breaking has a negligible effect at this temperature.

## Numerical check

```python
"""Irreversible second-order passivation of dangling bonds by scarce hydrogen.

Result under test: dN/dt = dh/dt = -k N h with N(0)=N0 > h(0)=h0 gives
    N(t) = D / (1 - (h0/N0) exp(-k D t)),  D = N0 - h0,  N -> D.
N: active dangling bonds per area; h: available hydrogen atoms per area.
Inside the program densities are in 1e12 cm^-2, times in s, and the rate
constant K is in 1/s per 1e12 cm^-2.
Hydrogen is stored as H2 (m molecules per area, h = 2 m); x is free atomic H.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

UNIT = 1e12                      # cm^-2

# ---------- example inputs (rough typical or assumed values) ----------
T = 673.0                        # K
thickness_nm = 50.0
c_H2 = 6e16                      # cm^-3, dissolved molecules
N0 = 1e12 / UNIT
kf_prefactor, E_pass = 1e-7, 1.5           # cm^3/s, eV
sigma_E = 0.06                   # eV, spread of passivation barrier
strip_ratio = 0.1                # stripping / capture rate constants of H
nu_break, E_break = 1e13, 2.8    # 1/s, eV, thermal bond breaking
D_prefactor, E_diff = 6e-4, 0.45           # cm^2/s, eV, H2 in SiO2

kT = k_boltzmann * T / e_charge
d_cm = thickness_nm * 1e-7
h0 = 2 * c_H2 * d_cm / UNIT
kf = kf_prefactor * np.exp(-E_pass / kT)
k_area = kf / d_cm
K = k_area * UNIT
D = N0 - h0


def active(t, n_start, h_start):
    diff = n_start - h_start
    return diff / (1 - h_start / n_start * np.exp(-K * diff * t))


def time_left(h):
    return np.log(h0 * (D + h) / (N0 * h)) / (K * D)


def integrate(rhs, start, t_end, times=None, event=None):
    sol = solve_ivp(rhs, (0, t_end), start, method="LSODA", rtol=1e-10,
                    atol=1e-13, t_eval=times, events=event)
    assert sol.success
    return sol


def crossing(rhs, start, free_hydrogen, level, t_end=3000.0):
    def event(t, y):
        return free_hydrogen(y) - level
    event.terminal = True
    sol = integrate(rhs, start, t_end, event=event)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


def simple(t, y):
    rate = K * y[0] * y[1]
    return [-rate, -rate]


# ---------- closed form against direct integration ----------
grid = np.linspace(0, 200, 401)
base = integrate(simple, [N0, h0], 200, grid)
error_closed = np.max(np.abs(base.y[0] - active(grid, N0, h0)))
assert error_closed < 1e-7
excess = integrate(simple, [N0, 1.5 * N0], 200, grid)
assert np.max(np.abs(excess.y[0] - active(grid, N0, 1.5 * N0))) < 1e-7
assert excess.y[0][-1] < 1e-4
equal = integrate(simple, [N0, N0], 200, grid)
assert np.max(np.abs(equal.y[0] - N0 / (1 + K * N0 * grid))) < 1e-7

# symbolic: differential equation, starting value, equal-population limit
ts, ks, ns, ds = sp.symbols("t k n d", positive=True)
N_sym = ds / (1 - (ns - ds) / ns * sp.exp(-ks * ds * ts))
assert sp.simplify(sp.diff(N_sym, ts) + ks * N_sym * (N_sym - ds)) == 0
assert sp.simplify(N_sym.subs(ts, 0) - ns) == 0
assert sp.simplify(sp.limit(N_sym, ds, 0) - ns / (1 + ks * ns * ts)) == 0

# saturation, exponential bounds, late-stage law, times
long_run = integrate(simple, [N0, h0], 1000)
assert abs(long_run.y[0][-1] - D) < 1e-8
h_num = base.y[1]
assert np.all(h_num[1:] > h0 * np.exp(-K * N0 * grid[1:]))
assert np.all(h_num[1:] < h0 * np.exp(-K * D * grid[1:]))
late = D * h0 / N0 * np.exp(-K * D * grid[-1])
assert abs(h_num[-1] / late - 1) < 1e-3
t_half, t_99 = time_left(h0 / 2), time_left(h0 / 100)
for level, t_formula in ((h0 / 2, t_half), (h0 / 100, t_99)):
    t_num = crossing(simple, [N0, h0], lambda y: y[1], level)
    assert abs(t_num / t_formula - 1) < 1e-4


# ---------- full H2 mechanism with free atomic hydrogen ----------
def mechanism(fast, strip, pair):
    """fast = capture constant of atomic H divided by that of H2."""
    def rhs(t, y):
        n, m, x = y
        first = K * n * m
        capture = fast * K * n * x
        stripping = strip * fast * K * (N0 - n) * x
        pairing = pair * fast * K * x * x
        return [-first - capture + stripping,
                -first + stripping + pairing,
                first - capture - stripping - 2 * pairing]
    return rhs


start_H2 = [N0, h0 / 2, 0.0]
deviation = []
for fast in (1e2, 1e3):
    run = integrate(mechanism(fast, 0, 0), start_H2, 200, grid)
    deviation.append(np.max(np.abs(run.y[0] - active(grid, N0, h0))))
assert 8 < deviation[0] / deviation[1] < 12     # error falls as 1/fast

full = mechanism(1e4, strip_ratio, 1.0)
full_end = integrate(full, start_H2, 2000).y[0][-1]
assert abs(full_end - D) < 1e-6                 # plateau is not moved
t_99_strip = crossing(full, start_H2, lambda y: 2 * y[1] + y[2], h0 / 100)


def slowed(h):
    n = D + h
    return (n + strip_ratio * (N0 - n)) / (K * n * n * h)


assert abs(quad(slowed, h0 / 100, h0)[0] / t_99_strip - 1) < 5e-3


# ---------- spread of passivation barriers ----------
def spread_model(points):
    z = np.linspace(-4, 4, points)
    weight = np.exp(-z * z / 2)
    weight /= weight.sum()
    rates = K * np.exp(-z * sigma_E / kT)

    def rhs(t, y):
        n, m = y[:-1], y[-1]
        first = rates * n * m
        total = first.sum()
        return np.append(-first - total * n / n.sum(), -total)
    return rhs, np.append(N0 * weight, h0 / 2)


spread_times = []
for points in (31, 61):
    rhs, start = spread_model(points)
    spread_times.append([crossing(rhs, start, lambda y: 2 * y[-1], f * h0)
                         for f in (0.5, 0.01)])
assert np.allclose(spread_times[0], spread_times[1], rtol=2e-3)
spread_end = integrate(rhs, start, 3000).y[:-1, -1].sum()
assert abs(spread_end - D) < 1e-6               # plateau is not moved


# ---------- leakage of hydrogen ----------
def leak_plateau(lifetime):
    ratio = 1 / (lifetime * K)
    return brentq(lambda n: n - D - ratio * np.log(N0 / n), D, N0)


plateau_leak = {}
for lifetime in (3600.0, 600.0):
    def leaking(t, y, lifetime=lifetime):
        rate = K * y[0] * y[1]
        return [-rate, -rate - y[1] / lifetime]
    plateau_leak[lifetime] = leak_plateau(lifetime)
    end = integrate(leaking, [N0, h0], 1500).y[0][-1]
    assert abs(end - plateau_leak[lifetime]) < 1e-6


# ---------- thermal breaking, freed atoms returned to the store ----------
def remainder(k_break):
    b = K * D + k_break
    return 2 * k_break * h0 / (b + np.sqrt(b * b + 4 * K * k_break * h0))


def reversible(t, y):
    net = K * y[0] * y[1] - 0.01 * (N0 - y[0])
    return [-net, -net]


assert abs(integrate(reversible, [N0, h0], 1500).y[1][-1]
           - remainder(0.01)) < 1e-7            # exaggerated breaking rate
k_break = nu_break * np.exp(-E_break / kT)
diffusivity = D_prefactor * np.exp(-E_diff / kT)
kT_hot = k_boltzmann * (T + 10) / e_charge
hot_factor = np.exp(E_pass / kT - E_pass / kT_hot)

# ---------- output ----------
print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"oxide thickness {thickness_nm:.0f} nm, H2 {c_H2:.1e} cm^-3")
print(f"prefactor {kf_prefactor:.1e} cm^3/s, barrier {E_pass:.2f} eV")
print(f"initial active bonds N0 = {N0*UNIT:.3e} cm^-2")
print(f"initial hydrogen atoms h0 = {h0*UNIT:.3e} cm^-2")
print(f"difference D = {D*UNIT:.3e} cm^-2, h0/N0 = {h0/N0:.3f}")
print(f"kf = {kf:.3e} cm^3/s, k = kf/d = {k_area:.3e} cm^2/s")
print(f"k N0 = {K*N0:.4f} 1/s, k D = {K*D:.4f} 1/s")
print(f"1/(k D) = {1/(K*D):.2f} s")
print("t (s)   N (1e12 cm^-2)   h (1e12 cm^-2)")
for t in (0, 5, 10, 20, 40, 80, 160):
    n = active(t, N0, h0)
    print(f"{t:5d}   {n:.5f}          {n-D:.5f}")
print(f"integrated N at 1000 s = {long_run.y[0][-1]*UNIT:.6e} cm^-2")
print(f"largest error of closed form = {error_closed*UNIT:.1e} cm^-2")
print(f"half of hydrogen used after {t_half:.2f} s")
print(f"99% of hydrogen used after {t_99:.1f} s")
print(f"99% used, equal populations h0=N0: {99/(K*N0):.0f} s")
print(f"N at 80 s, equal: {N0/(1+K*N0*80)*UNIT:.3e} cm^-2")
print(f"N at 80 s, h0=1.5 N0: {active(80,N0,1.5*N0)*UNIT:.3e} cm^-2")
print("two-step H2 mechanism, largest sampled deviation of N from closed form:")
print(f"  fast/slow = 1e2: {deviation[0]*UNIT:.2e} cm^-2")
print(f"  fast/slow = 1e3: {deviation[1]*UNIT:.2e} cm^-2")
print("neglected effects:")
print(f"barrier spread {sigma_E:.2f} eV, spread/kT = {sigma_E/kT:.3f}")
print(f"  half used after {spread_times[1][0]:.2f} s")
print(f"  99% used after {spread_times[1][1]:.1f} s")
print(f"  final N = {spread_end*UNIT:.4e} cm^-2")
print(f"stripping ratio {strip_ratio:.2f}: 99% used, {t_99_strip:.1f} s")
print(f"  final N = {full_end*UNIT:.4e} cm^-2")
for lifetime, n in plateau_leak.items():
    print(f"leak lifetime {lifetime:.0f} s: final N = {n*UNIT:.4e} cm^-2,"
          f" {100*(n/D-1):.2f}% above D")
print(f"bond breaking {nu_break:.0e} 1/s, {E_break:.1f} eV:"
      f" rate {k_break:.2e} 1/s")
print(f"  equilibrium remainder N - D = {remainder(k_break)*UNIT:.2e} cm^-2")
print(f"H2 diffusion {D_prefactor:.0e} cm^2/s, {E_diff:.2f} eV:"
      f" {diffusivity:.2e} cm^2/s")
print(f"  time across oxide d^2/diffusivity = {d_cm**2/diffusivity:.1e} s")
print(f"10 K hotter: rate constant times {hot_factor:.3f}")
print("tests ok")
```

Running it gives:

```
temperature 673 K, kT = 0.05799 eV
oxide thickness 50 nm, H2 6.0e+16 cm^-3
prefactor 1.0e-07 cm^3/s, barrier 1.50 eV
initial active bonds N0 = 1.000e+12 cm^-2
initial hydrogen atoms h0 = 6.000e+11 cm^-2
difference D = 4.000e+11 cm^-2, h0/N0 = 0.600
kf = 5.851e-19 cm^3/s, k = kf/d = 1.170e-13 cm^2/s
k N0 = 0.1170 1/s, k D = 0.0468 1/s
1/(k D) = 21.36 s
t (s)   N (1e12 cm^-2)   h (1e12 cm^-2)
    0   1.00000          0.60000
    5   0.76162          0.36162
   10   0.64075          0.24075
   20   0.52307          0.12307
   40   0.44066          0.04066
   80   0.40576          0.00576
  160   0.40013          0.00013
integrated N at 1000 s = 4.000000e+11 cm^-2
largest error of closed form = 4.5e+01 cm^-2
half of hydrogen used after 7.19 s
99% of hydrogen used after 79.1 s
99% used, equal populations h0=N0: 846 s
N at 80 s, equal: 9.651e+10 cm^-2
N at 80 s, h0=1.5 N0: 3.110e+09 cm^-2
two-step H2 mechanism, largest sampled deviation of N from closed form:
  fast/slow = 1e2: 2.77e+09 cm^-2
  fast/slow = 1e3: 2.74e+08 cm^-2
neglected effects:
barrier spread 0.06 eV, spread/kT = 1.035
  half used after 4.93 s
  99% used after 73.5 s
  final N = 4.0000e+11 cm^-2
stripping ratio 0.10: 99% used, 87.9 s
  final N = 4.0000e+11 cm^-2
leak lifetime 3600 s: final N = 4.0216e+11 cm^-2, 0.54% above D
leak lifetime 600 s: final N = 4.1261e+11 cm^-2, 3.15% above D
bond breaking 1e+13 1/s, 2.8 eV: rate 1.08e-08 1/s
  equilibrium remainder N - D = 1.38e+05 cm^-2
H2 diffusion 6e-04 cm^2/s, 0.45 eV: 2.56e-07 cm^2/s
  time across oxide d^2/diffusivity = 9.8e-05 s
10 K hotter: rate constant times 1.460
tests ok
```
